\section*{Self-Interaction Error of LDA Exchange for a Dirac 1s Density}

\section{Problem}

One electron occupies the 1s$_{1/2}$ ground state of the Dirac equation in the field of a point charge $Z$. Hartree atomic units are used, so that $c=1/\alpha$, and $Z\alpha<1$. Define
\begin{equation}
\gamma=\sqrt{1-(Z\alpha)^2},\qquad
U=\frac12\iint\frac{n(\mathbf r_1)n(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|}\,d^3r_1d^3r_2 ,
\end{equation}
where $n=\psi^\dagger\psi$ integrates to one. A single electron does not repel itself, so the Hartree energy $U$ must be cancelled. Exact exchange does this. For one occupied orbital its integrand is
\[
-\tfrac12\,\frac{\psi^\dagger(\mathbf r_1)\psi(\mathbf r_1)\,\psi^\dagger(\mathbf r_2)\psi(\mathbf r_2)}{|\mathbf r_1-\mathbf r_2|},
\]
which gives $E_x=-U$. An approximate functional leaves the residual
\begin{equation}
R=U+E_x^{\rm LDA}.
\end{equation}

The LDA here is the nonrelativistic exchange functional evaluated on the relativistic density,
\begin{equation}
E_x^{\rm LDA}=-C_x\int\phi(\zeta)\,n^{4/3}\,d^3r,\qquad
C_x=\frac34\Big(\frac3\pi\Big)^{1/3},
\label{eq:lda}
\end{equation}
\begin{equation}
\phi(\zeta)=\tfrac12\big[(1+\zeta)^{4/3}+(1-\zeta)^{4/3}\big].
\end{equation}
The factor $\phi$ arises because exchange acts within each spin channel separately: $E_x[n_\uparrow,n_\downarrow]=\frac12E_x[2n_\uparrow]+\frac12E_x[2n_\downarrow]$, with $2n_{\uparrow,\downarrow}=(1\pm\zeta)n$. Correlation, the transverse (magnetic and retarded) interaction, nuclear size and QED corrections are left out. So is the relativistic correction to the Coulomb (longitudinal) exchange of the electron gas, a factor $1-\frac19(k_F/c)^2+\dots$ with $k_F=(3\pi^2n)^{1/3}$. This omission is not small for heavy ions: at the centre of the Schrödinger density $k_F/c=(3\pi)^{1/3}Z\alpha\approx2.1\,Z\alpha$, which exceeds one at $Z=80$. The trends of $R$ found below describe the nonrelativistic functional only.

(a) Estimate $U$ and $R$ by scaling the nonrelativistic density. (b) Find $U$ in closed form in $\gamma$. (c) Find $R$ as a function of $Z$, for an unpolarized functional ($\zeta=0$), for all density in one spin channel ($\zeta=1$), and for the local polarization of the Dirac spinor, defined through the magnetization $\psi^\dagger\beta\boldsymbol\Sigma\psi$. (d) Evaluate for $Z=80$ and compare with the estimate.

\section{First estimate by scaling}

\subsection{The nonrelativistic values}

The Schrödinger density is $n=(Z^3/\pi)e^{-2Zr}$. Its electrostatic potential is
\begin{equation}
v(r)=\frac1r-e^{-2Zr}\Big(\frac1r+Z\Big).
\end{equation}
Indeed $(rv)''=-4Z^3r\,e^{-2Zr}=-4\pi r n$, which is Poisson's equation, while $rv\to0$ at the origin and $v\to1/r$ far away. The averages needed are $\langle1/r\rangle=Z$ and
\begin{align}
\Big\langle \frac{e^{-2Zr}}r\Big\rangle&=4Z^3\int_0^\infty r\,e^{-4Zr}dr=\frac Z4,\\
\langle e^{-2Zr}\rangle&=4Z^3\int_0^\infty r^2e^{-4Zr}dr=\frac18 .
\end{align}
Therefore $U=\frac12\langle v\rangle=\frac Z2\left(1-\frac14-\frac18\right)=\frac{5Z}{16}$. The exchange integral is
\begin{equation}
\int n^{4/3}d^3r=\Big(\frac{Z^3}{\pi}\Big)^{4/3}4\pi\,\frac{2}{(8Z/3)^3}
=\frac{27}{64}\,\pi^{-1/3}Z .
\end{equation}
With (\ref{eq:lda}) this leaves $R=0.0998\,Z$ for the unpolarized functional and $R=0.0445\,Z$ for the fully polarized one, where $\phi(1)=2^{1/3}$. These are 31.9\,\% and 14.2\,\% of $U$.

\subsection{Contraction}

Relativity contracts the orbital. Suppose that it did nothing else, so that $n(\mathbf r)\to\lambda^3n(\lambda\mathbf r)$. Substituting $\mathbf r'=\lambda\mathbf r$ shows that $U\to\lambda U$. It also shows that
\begin{equation}
\int n^{4/3}d^3r\to\lambda^4\lambda^{-3}\int n^{4/3}d^3r ,
\end{equation}
so $E_x$ is multiplied by $\lambda$ as well. Hence $R$ grows by $\lambda$ and $R/U$ does not change.

To fix $\lambda$, match $\langle1/r\rangle$. The ground-state energy including the rest energy is $E=\gamma c^2$ (confirmed below). The Hellmann--Feynman theorem for the potential $-Z/r$ gives
\begin{equation}
\Big\langle\frac1r\Big\rangle=-\frac{dE}{dZ}=c^2\,\frac{Z\alpha^2}{\gamma}=\frac Z\gamma ,
\end{equation}
which is $1/\gamma$ times the nonrelativistic value. Thus $\lambda=1/\gamma$, and the estimate is
\begin{equation}
U\approx\frac{5Z}{16\gamma},\qquad
R\approx\frac{0.0998\,Z}{\gamma}\ \text{or}\ \frac{0.0445\,Z}{\gamma}.
\label{eq:est}
\end{equation}
Whatever this misses must come from a change in the shape of the density or in its spin polarization.

\section{Exact solution}

\subsection{The density}

Let $\chi$ be the constant spin-up two-spinor and $\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}$. Take the upper component $g(r)\chi$ and the lower component $-if(r)\sigma_r\chi$. Two identities reduce the Dirac equation to radial form:
\begin{equation}
\boldsymbol\sigma\cdot\nabla(g\chi)=g'\sigma_r\chi,\qquad
\boldsymbol\sigma\cdot\nabla(f\sigma_r\chi)=\Big(f'+\frac{2f}r\Big)\chi .
\end{equation}
The second is the divergence of $f\hat{\mathbf r}$; the curl of this radial field vanishes. With $\mathbf p=-i\nabla$, the two rows of $(c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2-Z/r)\psi=E\psi$ become
\begin{align}
g'&=\frac1c\Big(E+c^2+\frac Zr\Big)f,\label{eq:g}\\
f'+\frac{2f}{r}&=-\frac1c\Big(E-c^2+\frac Zr\Big)g.\label{eq:f}
\end{align}
Try $g\propto r^{\gamma-1}e^{-Zr}$ and $f=-bg$, so that $g'/g=(\gamma-1)/r-Z$. The $1/r$ terms of (\ref{eq:g}) give $b=(1-\gamma)/(Z\alpha)$. The constant terms give
\begin{equation}
E+c^2=\frac{Zc}{b}=\frac{Z^2}{1-\gamma}=c^2\,\frac{1-\gamma^2}{1-\gamma}=c^2(1+\gamma),
\end{equation}
that is, $E=\gamma c^2$. Equation (\ref{eq:f}) then requires $b(1+\gamma)=Z\alpha$ from the $1/r$ terms and $bZ=c(1-\gamma)$ from the constants. Both hold, by $1-\gamma^2=(Z\alpha)^2$ and $c\alpha=1$. The solution has no radial node and becomes the Schrödinger 1s state for $\alpha\to0$.

Since $\sigma_r^2=1$, the density $g^2+f^2$ is spherical. Because $f/g$ is constant, it has the single form
\begin{equation}
n(r)=\frac{(2Z)^{2\gamma+1}}{4\pi\Gamma(2\gamma+1)}\,r^{2\gamma-2}e^{-2Zr},
\label{eq:n}
\end{equation}
where the prefactor follows from $4\pi\int_0^\infty r^2n\,dr=1$. Compared with the nonrelativistic density there is a new factor $r^{2\gamma-2}$, which diverges at the point nucleus. This is the change of shape that scaling cannot represent.

\subsection{The Hartree self-energy}

For spherical densities the angular average of $1/|\mathbf r_1-\mathbf r_2|$ is $1/\max(r_1,r_2)$. Set $x=2Zr$ and $a=2\gamma+1$. By (\ref{eq:n}), each $x$ has the probability density $x^{a-1}e^{-x}/\Gamma(a)$, and
\begin{equation}
U=\frac12\,2Z\Big\langle\frac1{\max(x_1,x_2)}\Big\rangle .
\end{equation}
Introduce the sum $s=x_1+x_2$ and the fraction $t=x_1/s$. Then $dx_1dx_2=s\,ds\,dt$, and the joint probability factorizes:
\begin{equation}
\frac{s^{2a-1}e^{-s}}{\Gamma(2a)}\,ds\;\frac{[t(1-t)]^{a-1}}{B(a,a)}\,dt,\qquad
B(a,a)=\frac{\Gamma(a)^2}{\Gamma(2a)} .
\end{equation}
Since $\max(x_1,x_2)=s\max(t,1-t)$, the average is a product. The first factor is $\langle1/s\rangle=\Gamma(2a-1)/\Gamma(2a)=1/(2a-1)$. The second is, by the symmetry $t\leftrightarrow1-t$,
\begin{equation}
\Big\langle\frac1{\max(t,1-t)}\Big\rangle=\frac{2I}{B(a,a)},\qquad
I=\int_{1/2}^1t^{a-2}(1-t)^{a-1}dt .
\end{equation}
Put $t=\frac12+u$. The integrand is $[t(1-t)]^{a-2}(1-t)$, so
\begin{align}
I&=\int_0^{1/2}\Big(\frac14-u^2\Big)^{a-2}\Big(\frac12-u\Big)du\nonumber\\
&=\frac14B(a-1,a-1)-\frac{4^{-(a-1)}}{2(a-1)} .
\end{align}
In the first term the half-range integral is half of the full beta integral, and the factor $\frac12$ in the bracket halves it again. The second term is elementary. Next,
\begin{equation}
\frac{B(a-1,a-1)}{B(a,a)}=\frac{(2a-1)(2a-2)}{(a-1)^2}=\frac{2(2a-1)}{a-1},
\end{equation}
and $(2a-1)B(a,a)=\Gamma(a)^2/\Gamma(2a-1)$. Collecting the factors in $U=2ZI/[(2a-1)B(a,a)]$,
\begin{equation}
U=\frac Z{a-1}\Big[1-4^{-(a-1)}\frac{\Gamma(2a-1)}{\Gamma(a)^2}\Big]
=\frac Z{2\gamma}\Big[1-2^{-4\gamma}\frac{\Gamma(4\gamma+1)}{\Gamma(2\gamma+1)^2}\Big].
\end{equation}
The duplication formula gives $\Gamma(4\gamma+1)=2^{4\gamma}\pi^{-1/2}\Gamma(2\gamma+\frac12)\Gamma(2\gamma+1)$, and therefore
\begin{equation}
U=\frac{Z}{2\gamma}\left[1-\frac{\Gamma(2\gamma+\frac12)}{\sqrt\pi\,\Gamma(2\gamma+1)}\right].
\label{eq:U}
\end{equation}

At $\gamma=1$ the ratio is $3/8$ and $U=5Z/16$, as it should be. For the neighbourhood of this limit let $y=2\gamma$ and call the ratio $h(y)$. With the digamma function $\psi_0$, the recurrence $\psi_0(z+1)=\psi_0(z)+1/z$ and $\psi_0(\frac12)-\psi_0(1)=-2\ln2$,
\begin{equation}
h'(2)=\frac38\big[\psi_0(\tfrac52)-\psi_0(3)\big]=\frac38\Big(\frac76-2\ln2\Big).
\end{equation}
The derivative of $U/Z=(1-h)/y$ at $y=2$ is $-\frac12h'(2)-\frac5{32}=-\frac38(1-\ln2)$. Since $y\approx2-(Z\alpha)^2$,
\begin{equation}
\frac UZ=\frac5{16}+\frac38(1-\ln2)(Z\alpha)^2+O\big((Z\alpha)^4\big).
\end{equation}
The relative growth of $U/Z$ is $0.368\,(Z\alpha)^2$. The estimate (\ref{eq:est}) has $1/\gamma\approx1+0.5\,(Z\alpha)^2$, which is too much.

In the opposite limit, $\gamma\to0$, one has $h\approx1-2y\ln2$ and $U/Z\to2\ln2$. This is finite although $\langle1/r\rangle=Z/\gamma$ diverges. The nuclear attraction samples the density at the singular point itself, whereas the self-repulsion involves the larger of two radii.

\subsection{The exchange energy at fixed polarization}

Raise (\ref{eq:n}) to the power $4/3$ and define $q=(8\gamma+1)/3$. The radial integrand is $r^{q-1}e^{-8Zr/3}$, so
\begin{equation}
J\equiv\int n^{4/3}d^3r=4\pi\,\frac{(2Z)^{(8\gamma+4)/3}}{(4\pi)^{4/3}\Gamma(2\gamma+1)^{4/3}}\,
\frac{\Gamma(q)}{(8Z/3)^{q}} .
\end{equation}
Here $(8\gamma+4)/3=q+1$ and $2Z/(8Z/3)=3/4$, which leaves
\begin{equation}
J=2Z\,(4\pi)^{-1/3}\Big(\frac34\Big)^{q}\frac{\Gamma(q)}{\Gamma(2\gamma+1)^{4/3}} .
\label{eq:J}
\end{equation}
The integral converges for all $0<\gamma\le1$, since $q>0$. Near $\gamma=1$,
\begin{equation}
\frac{d\ln J}{d\gamma}=\frac83\Big[\ln\frac34+\psi_0(3)-\psi_0(3)\Big]=-\frac83\ln\frac43 .
\end{equation}
With $\gamma-1\approx-\frac12(Z\alpha)^2$, $J/Z$ grows by the relative amount $\frac43\ln\frac43\,(Z\alpha)^2=0.384\,(Z\alpha)^2$. This is slightly faster than $U/Z$, so at fixed polarization $R/U$ begins to fall. The margin is narrow and depends on the functional. For $\zeta=0$ the factor $1-\frac19(k_F/c)^2$ of relativistic longitudinal exchange subtracts $\frac8{243}(3\pi)^{2/3}=0.147$ from the coefficient and leaves $0.237$, below the $0.368$ of $U/Z$. With that functional the unpolarized $R/U$ rises instead, to 34.6\,\% ($R=10.06$ hartree) at $Z=80$.

\subsection{The polarization of the Dirac state}

The state has $m_j=\frac12$, but it is not an eigenstate of $\Sigma_z$, because the lower component $\sigma_r\chi$ contains both spin directions. As the spin density take $\mathbf m=\psi^\dagger\beta\boldsymbol\Sigma\psi$, a choice that defines the local treatment here, and let the functional see $\zeta=|\mathbf m|/n$ at each point. From $\sigma_r\boldsymbol\sigma\sigma_r=2\hat{\mathbf r}\sigma_r-\boldsymbol\sigma$ and the minus sign of $\beta$ in the lower block,
\begin{equation}
\mathbf m=g^2\hat{\mathbf z}-f^2(2\cos\theta\,\hat{\mathbf r}-\hat{\mathbf z})
=(g^2+f^2)\hat{\mathbf z}-2f^2\cos\theta\,\hat{\mathbf r} .
\end{equation}
Squaring, with $\hat{\mathbf z}\cdot\hat{\mathbf r}=\cos\theta$,
\begin{align}
|\mathbf m|^2&=(g^2+f^2)^2-4f^2(g^2+f^2)\cos^2\theta+4f^4\cos^2\theta\nonumber\\
&=(g^2+f^2)^2-4g^2f^2\cos^2\theta .
\end{align}
Since $f^2/g^2=b^2=(1-\gamma)/(1+\gamma)$, the fractions of the density in $g^2$ and $f^2$ are $(1\pm\gamma)/2$. Hence $4g^2f^2/(g^2+f^2)^2=1-\gamma^2$ and
\begin{equation}
\zeta(\theta)=\sqrt{1-(Z\alpha)^2\cos^2\theta}\, .
\end{equation}
The polarization is smallest, $\zeta=\gamma$, on the $z$ axis, where the lower component is pure spin up and the minus sign of $\beta$ subtracts its contribution. It equals one in the equatorial plane, where the lower component is pure spin down and the same sign makes it add. This result therefore depends on the choice of operator. Without $\beta$ one has $\mathbf m=(g^2-f^2)\hat{\mathbf z}+2f^2\cos\theta\,\hat{\mathbf r}$ and $|\mathbf m|^2=(g^2-f^2)^2+4g^2f^2\cos^2\theta$, so that $\zeta^2=\gamma^2+(1-\gamma^2)\cos^2\theta=1-(Z\alpha)^2\sin^2\theta$. All numbers called local below refer to $\beta\boldsymbol\Sigma$. The polarization does not depend on $r$, so the exchange integral factorizes. All three treatments are covered by
\begin{equation}
R=U-S\,C_xJ,
\label{eq:R}
\end{equation}
with $S=1$ (unpolarized), $S=2^{1/3}$ (one channel), or
\begin{equation}
S=\int_0^1\phi\big(\zeta(\theta)\big)\,d(\cos\theta)\qquad\text{(local polarization)}.
\end{equation}
For small $Z\alpha$, $1-\zeta\approx\frac12(Z\alpha)^2\cos^2\theta$ and $\phi\approx2^{1/3}[1-\frac23(1-\zeta)]$. The average of $\cos^2\theta$ is $\frac13$, so $S\approx2^{1/3}[1-\frac19(Z\alpha)^2]$. The next term, from $(1-\zeta)^{4/3}$, is of order $(Z\alpha)^{8/3}$. The relative growth of $|E_x|/Z$ drops from $0.384$ to $0.272$ times $(Z\alpha)^2$, which is less than that of $U/Z$. With the local polarization, $R/U$ therefore begins to rise.

\section{The case $Z=80$ and the comparison}

For $Z=80$, $Z\alpha=0.5838$ and $\gamma=0.8119$. The gamma-function ratio in (\ref{eq:U}) is $0.4104$, so
\begin{equation}
U=\frac{80}{2\times0.8119}\,(1-0.4104)=29.05\ \text{hartree}=0.790\ \text{keV}.
\end{equation}
With $q=2.498$, equation (\ref{eq:J}) gives $J=27.00$, and $C_xJ=0.73856\times27.00=19.94$ hartree. The local spin factor is $S=1.2239$, against $2^{1/3}=1.2599$. Equation (\ref{eq:R}) then gives, in hartree,
\begin{align}
\text{unpolarized:}\quad &R=29.05-19.94=9.11,\\
\text{one channel:}\quad &R=29.05-25.12=3.93,\\
\text{local:}\quad &R=29.05-24.40=4.64 .
\end{align}
(The last digit follows the unrounded values. All values are for a point nucleus. A uniformly charged sphere of radius 7.05 fm lowers $U$ to 29.03 hartree and the residuals by less than 0.01 hartree. At $Z=120$ a radius of 8.0 fm lowers $U$ by 2.0 hartree and shifts the residuals by up to 0.3 hartree.) These residuals are 0.248, 0.107 and 0.126 keV, or 31.4\,\%, 13.5\,\% and 16.0\,\% of $U$. Placing all density in one channel overstates the magnitude of exchange by 0.72 hartree relative to the local polarization, and so makes the residual look smaller.

The scaling estimate (\ref{eq:est}) gives $U\approx25.00/0.8119=30.8$ hartree, 6\,\% above the exact value. Its residuals are $7.98/0.8119=9.8$ and $3.557/0.8119=4.4$ hartree. The first is 8\,\% above the exact unpolarized result and the second 12\,\% above the one-channel result. Against the local result the polarized estimate is 6\,\% low, but this is partly a cancellation: $U$ is too large, while the assumed fraction of 14.2\,\% is smaller than the 16.0\,\% of the local treatment.

The trend with $Z$ shows where the estimate holds (energies in hartree):
\begin{center}
\begin{tabular}{rrrrrr}
$Z$ & $U$ & $5Z/16\gamma$ & $R$, unpol. & $R$, one ch. & $R$, local\\
40 & 12.91 & 13.07 & 4.11 & 1.82 & 1.91\\
80 & 29.05 & 30.79 & 9.11 & 3.93 & 4.64\\
120 & 61.29 & 77.66 & 17.62 & 6.27 & 9.53
\end{tabular}
\end{center}
The estimate of $U$ is 1\,\% too high at $Z=40$ and 27\,\% too high at $Z=120$, where the factor $r^{2\gamma-2}$ has changed the shape strongly. The other prediction of scaling, a constant $R/U$, survives clearly better, up to $Z=100$, only for the unpolarized functional. (At $Z=120$ it also does better for the local polarization: the nonrelativistic fraction is 8.5\,\% below the exact fraction, while the estimate of $U$ is 27\,\% too high. This is mainly because the error of the estimate of $U$ keeps growing; even where the local fraction is largest, the nonrelativistic fraction is only 13\,\% below it.) From $Z=1$ to $100$ the fraction falls from 31.9\,\% to 30.7\,\% for the unpolarized functional and from 14.2\,\% to 12.7\,\% for one channel. With the local polarization it rises from 14.2\,\% to a maximum of 16.4\,\% near $Z=102$ and then decreases. At $Z=100$, where the estimate of $U$ is 12\,\% above the exact value, the nonrelativistic fraction is 4\,\% above the exact fraction for the unpolarized functional, 12\,\% above it for one channel and 13\,\% below it for the local polarization. From $Z=1$ to $100$, $U/Z$ grows by 31\,\%, while $R/Z$ grows by 26\,\%, 16\,\% and 51\,\% in the three treatments.

Close to $Z\alpha=1$ scaling fails even in sign. The residual vanishes at $Z=134.2$ for one channel, $136.0$ for the local polarization and $136.95$ for the unpolarized functional; beyond these points LDA exchange exceeds $U$ in magnitude. At these points $\gamma$ is $0.20$, $0.12$ and $0.03$, so the density near the origin diverges approximately as $r^{-1.6}$, $r^{-1.8}$ and $r^{-1.9}$. A nucleus of finite size removes this singularity. The sign change below $Z=137$ requires the point nucleus and, for the unpolarized functional, also the nonrelativistic form of exchange. For a uniformly charged nucleus of radius 8.3 fm the three residuals at $Z=137$ are still positive, about 24.5 (unpolarized), 7.4 (one channel) and 13.1 hartree (local). For the point nucleus with relativistic longitudinal LDA exchange the unpolarized residual at $Z=137$ is also positive, about 28 hartree.

The numerical check checks (\ref{eq:U}) and (\ref{eq:J}) against radial quadrature of the Dirac density for five charges between $Z=1$ and $135$, and $\zeta(\theta)$ against explicit Dirac matrices.

\section*{Calculated quantities}
\begin{verbatim}
fine-structure constant alpha = 0.007297353
C_x = 0.738559, 2^(1/3) = 1.259921
largest relative quadrature deviation = 2.8e-07
coefficient of (Z alpha)^2 in U/Z = 0.11507 hartree
relative (Z alpha)^2 growth of U = 0.36822
relative (Z alpha)^2 growth of E_x at fixed S = 0.38358
same with local polarization = 0.27246
limit of U/Z for gamma -> 0 = 1.38629 hartree
Worked example, Z = 80
Z alpha = 0.583788, gamma = 0.811906
<1/r> = 98.5336 bohr^-1
gamma-function ratio in U = 0.410398
U = 29.0478 hartree = 0.7904 keV
q = 2.498416
integral of n^(4/3) = 26.9976 bohr^-1
local spin factor S = 1.223874
unpolarized: E_x = -19.9393, R = 9.1085 hartree
   R = 0.2479 keV, R/U = 31.36 %
one channel: E_x = -25.1220, R = 3.9258 hartree
   R = 0.1068 keV, R/U = 13.51 %
local: E_x = -24.4032, R = 4.6446 hartree
   R = 0.1264 keV, R/U = 15.99 %
nonrelativistic U = 25.0000 hartree
nonrelativistic R, unpolarized = 7.9807 hartree
nonrelativistic R, polarized = 3.5570 hartree
Trend: U and R in hartree (unpolarized, one channel, local)
  Z   gamma        U    R_unp    R_one    R_loc
  1 0.99997   0.3125   0.0998   0.0445   0.0445
 20 0.98929   6.2997   2.0096   0.8945   0.9060
 40 0.95645  12.9147   4.1100   1.8214   1.9094
 60 0.89905  20.2609   6.4159   2.8173   3.1119
 80 0.81191  29.0478   9.1085   3.9258   4.6446
100 0.68373  40.8707  12.5424   5.1793   6.7071
120 0.48289  61.2886  17.6212   6.2711   9.5306
Trend: R/U in percent (unpolarized, one channel, local)
  1   31.92   14.23   14.23
 20   31.90   14.20   14.38
 40   31.82   14.10   14.78
 60   31.67   13.91   15.36
 80   31.36   13.51   15.99
100   30.69   12.67   16.41
120   28.75   10.23   15.55
local R/U is largest at integer Z = 102: 16.42 %
R = 0, unpolarized: gamma = 0.0348, Z = 136.95
R = 0, one channel: gamma = 0.2026, Z = 134.19
R = 0, local: gamma = 0.1213, Z = 136.02
\end{verbatim}
